# Forward scattering and spin rotation from one Kane overlap: test program

```python
"""
Overlap of conduction states in the eight-band Kane model.
Result under test: for Kramers pairs U(k), U(k') whose s part has pure spin,
  U(k')^dagger U(k) = a a' + (sqrt(h h') + sqrt(l l')) cos(theta)
                      - i (sqrt(h h')/2 - sqrt(l l')) sigma.(n' x n)
a^2, h, l : weights on the s, Gamma8 and Gamma7 zone-centre states
n, n'     : unit vectors along k and k'; theta is the angle between them
g = h + l : total p weight;  f = h/2 - l : elastic spin-rotation amplitude
b, c      : Kane's transverse (opposite-spin) and longitudinal p amplitudes
Energies are counted from the Gamma8 edge. Hartree atomic units.
Rates are in units of the rate Gamma0 of a short-range potential with overlap 1
at the same k. Spin rates and spin turns are those of the pseudospin, which
labels the two states of a Kramers pair by the spin of their s part.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
GAP, SPLIT, P_KANE, K_MAIN = 0.01, 0.03, 0.6, 0.015
SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
LEVI = np.zeros((3, 3, 3))
for i, j, m in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    LEVI[i, j, m], LEVI[i, m, j] = 1, -1
L_DOT_SIGMA = sum(np.kron(-1j * LEVI[i], SIGMA[i]) for i in range(3))


def conduction_pair(kvec, split):
    """Diagonalize the 8x8 matrix in the basis (S, X, Y, Z) x (up, down)."""
    ham = np.zeros((8, 8), dtype=complex)
    ham[:2, :2] = GAP * np.eye(2)
    ham[2:, 2:] = split / 3 * (L_DOT_SIGMA - np.eye(6))
    coupling = np.kron(1j * P_KANE * np.asarray(kvec)[None, :], np.eye(2))
    ham[:2, 2:] = coupling
    ham[2:, :2] = coupling.conj().T
    ham += 0.5 * np.dot(kvec, kvec) * np.eye(8)
    energy, vectors = np.linalg.eigh(ham)
    pair = vectors[:, 6:]
    left, _, right = np.linalg.svd(pair[:2])
    return energy[7], pair @ (left @ right).conj().T


def formula_weights(k, split):
    """Energy without k^2/2, then a^2, h, l, b, c from the closed formulas."""
    pk = P_KANE * k
    e = brentq(lambda x: x - GAP - pk**2 / 3 * (2 / x + 1 / (x + split)),
               GAP, GAP + pk, xtol=1e-17, rtol=1e-14)
    a2 = 1 / (1 + pk**2 / 3 * (2 / e**2 + 1 / (e + split)**2))
    h = 2 * a2 * pk**2 / (3 * e**2)
    l = a2 * pk**2 / (3 * (e + split)**2)
    b = np.sqrt(2 * a2) * pk / 3 * (1 / e - 1 / (e + split))
    c = np.sqrt(a2) * pk / 3 * (2 / e + 1 / (e + split))
    return e, a2, h, l, b, c


def direction(theta, phi=0.0):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


def overlap(k1, n1, k2, n2, split):
    """Overlap matrix for scattering from k1*n1 to k2*n2."""
    return (conduction_pair(k2 * n2, split)[1].conj().T
            @ conduction_pair(k1 * n1, split)[1])


def summed(matrix):
    return 0.5 * np.sum(abs(matrix)**2)


# Smooth potential: Bloch matrix element against V(q) times cell overlap,
# in a one-dimensional crystal with reciprocal lattice constant 1.
def smooth_error(width_in_cells):
    waves = np.arange(-8, 9)

    def third_band(k):
        mat = np.diag((k + waves)**2 / 2.0)
        mat += 0.1 * (np.eye(17, k=1) + np.eye(17, k=-1))
        mat += 0.3 * (np.eye(17, k=2) + np.eye(17, k=-2))
        return np.linalg.eigh(mat)[1][:, 2]

    cell = 2 * np.pi
    x = np.linspace(-10 * cell, 10 * cell, 20001)
    bump = np.exp(-(x - 0.3 * cell)**2 / (2 * (width_in_cells * cell)**2))
    k1, k2 = 0.125, -0.125
    c1, c2 = third_band(k1), third_band(k2)
    psi1 = np.exp(1j * np.outer(x, k1 + waves)) @ c1
    psi2 = np.exp(1j * np.outer(x, k2 + waves)) @ c2
    full = np.sum(psi2.conj() * bump * psi1)
    factored = np.sum(bump * np.exp(1j * (k1 - k2) * x)) * (c2 @ c1)
    return abs(full / factored - 1)


err_smooth, err_sharp = smooth_error(1.0), smooth_error(0.1)
assert err_smooth < 1e-3 and err_sharp > 0.05

# Energy and the full overlap matrix, elastic and inelastic, random directions.
rng = np.random.default_rng(4)
worst_overlap = 0.0
for split in (0.0, SPLIT, 0.2):
    for k1, k2 in ((K_MAIN, K_MAIN), (0.01, 0.03)):
        e1, a1, h1, l1, _, _ = formula_weights(k1, split)
        _, a2, h2, l2, _, _ = formula_weights(k2, split)
        for _ in range(5):
            n1, n2 = rng.normal(size=(2, 3))
            n1, n2 = n1 / np.linalg.norm(n1), n2 / np.linalg.norm(n2)
            hh, ll = np.sqrt(h1 * h2), np.sqrt(l1 * l2)
            predicted = (np.sqrt(a1 * a2) + (hh + ll) * (n1 @ n2)) * np.eye(2)
            predicted = predicted - 1j * (hh / 2 - ll) * np.tensordot(
                np.cross(n2, n1), SIGMA, axes=1)
            found = overlap(k1, n1, k2, n2, split)
            worst_overlap = max(worst_overlap, abs(found - predicted).max())
            numeric_e = conduction_pair(k1 * n1, split)[0] - k1**2 / 2
            assert abs(numeric_e - e1) < 1e-12
assert worst_overlap < 1e-10

# Kane coefficients and band weights read off the eigenvector for k along z.
energy, a_sq, h_w, l_w, b_k, c_k = formula_weights(K_MAIN, SPLIT)
g_w, f_w, eps = 1 - a_sq, h_w / 2 - l_w, energy - GAP
state = conduction_pair(K_MAIN * direction(0), SPLIT)[1][:, 0]
gamma8 = (2 * np.eye(6) + L_DOT_SIGMA) / 3
assert abs(np.linalg.norm(gamma8 @ state[2:])**2 - h_w) < 1e-10
assert abs(abs(state[6]) - c_k) < 1e-10
assert abs(np.linalg.norm(state[2:6]) - b_k) < 1e-10
right_angle = overlap(K_MAIN, direction(0), K_MAIN, direction(np.pi / 2), SPLIT)
assert abs(abs(right_angle[1, 0]) - (np.sqrt(2) * b_k * c_k - b_k**2 / 2)) < 1e-10

# The c-only factor is complete without spin-orbit splitting, and fails with it.
_, a1, _, _, b1, c1 = formula_weights(0.01, 0.0)
_, a2, _, _, _, c2 = formula_weights(0.03, 0.0)
for theta in (0.4, 1.3, 2.8):
    found = overlap(0.01, direction(0), 0.03, direction(theta), 0.0)
    quoted = (np.sqrt(a1 * a2) + c1 * c2 * np.cos(theta))**2
    assert abs(summed(found) - quoted) < 1e-10 and abs(found[1, 0]) < 1e-10
forward_c_only = (a_sq + c_k**2)**2
forward_true = summed(overlap(K_MAIN, direction(0), K_MAIN, direction(0), SPLIT))
assert abs(forward_true - 1) < 1e-12 and forward_c_only < 0.999

# Forward enhancement: the factor falls steadily with angle in every case.
for split in (0.0, SPLIT, 1.0):
    for k in (0.005, 0.02, 0.1):
        curve = [summed(overlap(k, direction(0), k, direction(t), split))
                 for t in np.linspace(0, np.pi, 19)]
        s_weight = np.linalg.norm(
            conduction_pair(k * direction(0), split)[1][:2, 0])**2
        assert np.all(np.diff(curve) < 0) and s_weight > 0.5
        assert abs(curve[-1] - (2 * s_weight - 1)**2) < 1e-10

# Opposite-spin weight of the state labelled up, against the direction of k.
for polar in (0.0, 0.7, np.pi / 2):
    column = conduction_pair(K_MAIN * direction(polar, 0.5), SPLIT)[1][:, 0]
    minority = np.sum(abs(column[1::2])**2)
    assert abs(minority - b_k**2 / 2 * (1 + np.cos(polar)**2)) < 1e-10

# Relaxation by explicit sums over a product grid of directions.
nodes, node_weights = np.polynomial.legendre.leggauss(4)
DIRS = [direction(np.arccos(z), 2 * np.pi * q / 6) for z in nodes for q in range(6)]
DIR_W = np.repeat(node_weights / 12, 6)


def relaxation(k, split):
    """Mean factor, momentum rate, initial spin rate, slowest spin mode, admixture."""
    pairs = [conduction_pair(k * n, split)[1] for n in DIRS]
    size = len(DIRS)
    total = momentum = flip = 0.0
    decay = np.zeros((size, 3, size, 3))
    for i in range(size):
        for j in range(size):
            mat = pairs[j].conj().T @ pairs[i]
            weight = DIR_W[i] * DIR_W[j]
            strength = summed(mat)
            total += weight * strength
            momentum += weight * strength * (1 - DIRS[i] @ DIRS[j])
            flip += weight * abs(mat[1, 0])**2
            turned = np.einsum("axy,yz,bzw,xw->ab", SIGMA, mat, SIGMA,
                               mat.conj()).real / 2
            decay[j, :, i, :] -= DIR_W[i] * turned
            decay[j, :, j, :] += DIR_W[i] * strength * np.eye(3)
    slowest = np.linalg.eigvals(decay.reshape(3 * size, 3 * size)).real.min()
    admixture = sum(w * np.sum(abs(p[1::2, 0])**2) for w, p in zip(DIR_W, pairs))
    return total, momentum, 2 * flip, slowest, admixture


mean_g, mom_rate, spin_rate, slow_rate, mean_mix = relaxation(K_MAIN, SPLIT)
assert abs(mean_g - (a_sq**2 + g_w**2 / 3 + 2 * f_w**2 / 3)) < 1e-10
assert abs(mom_rate - (a_sq**2 - 2 * a_sq * g_w / 3 + g_w**2 / 3
                       + 2 * f_w**2 / 3)) < 1e-10
assert abs(spin_rate - 8 * f_w**2 / 9) < 1e-10
assert abs(mean_mix - 2 * b_k**2 / 3) < 1e-10
slow_shift = 1 - slow_rate / spin_rate
assert 0 < slow_shift < f_w**2  # coupling to anisotropic spin is of order f^2

# Low-energy law; its relative corrections are of order eps/gap.
eta = SPLIT / (GAP + SPLIT)
law = 32 / 81 * (eta * (1 - eta / 2) / (1 - eta / 3))**2
k_small = 3e-4
eps_small = (conduction_pair(k_small * direction(0), SPLIT)[0]
             - k_small**2 / 2 - GAP)
_, mom_small, spin_small, _, mix_small = relaxation(k_small, SPLIT)
law_found = spin_small / mom_small / (eps_small / GAP)**2
assert abs(law_found / law - 1) < 0.01
_, _, spin_double, _, mix_double = relaxation(2 * k_small, SPLIT)
spin_growth, mix_growth = spin_double / spin_small, mix_double / mix_small
assert abs(spin_growth - 16) < 0.16 and abs(mix_growth - 4) < 0.04

# Very large splitting; corrections are of order energy/splitting.
BIG = 1e3
e_big = conduction_pair(K_MAIN * direction(0), BIG)[0] - K_MAIN**2 / 2
t = (e_big - GAP) / GAP
for theta in (0.5, 1.5, 2.5):
    found = overlap(K_MAIN, direction(0), K_MAIN, direction(theta), BIG)
    conserving = (1 + t + t * np.cos(theta)) / (1 + 2 * t)
    assert abs(np.trace(found).real / 2 - conserving) < 1e-4
    assert abs(abs(found[1, 0]) - t / (1 + 2 * t) / 2 * np.sin(theta)) < 1e-4

print(f"gap Eg = {GAP:.3f} Ha = {GAP * HARTREE_EV:.4f} eV")
print(f"spin-orbit splitting = {SPLIT:.3f} Ha")
print(f"Kane momentum P = {P_KANE:.2f} a.u.")
print(f"wave number k = {K_MAIN:.4f} 1/bohr")
print(f"P k = {P_KANE * K_MAIN:.5f} Ha")
print(f"E (without k^2/2) = {energy:.6f} Ha")
print(f"eps = E - Eg = {eps:.6f} Ha = {eps * HARTREE_EV:.4f} eV")
print(f"k^2/2 = {K_MAIN**2 / 2:.6f} Ha")
print(f"eps/Eg = {eps / GAP:.4f}")
print(f"s weight a^2 = {a_sq:.5f}")
print(f"Gamma8 weight h = {h_w:.5f}")
print(f"Gamma7 weight l = {l_w:.5f}")
print(f"p weight g = {g_w:.5f}")
print(f"Kane b^2 = {b_k**2:.5f}, c^2 = {c_k**2:.5f}")
print(f"spin-rotation amplitude f = {f_w:.5f}")
print(f"largest overlap-matrix error = {worst_overlap:.1e}")
print("angle(deg)  G  spin-independent part  rotating part  spin turn(deg)")
for degrees in (0, 60, 90, 120, 180):
    found = overlap(K_MAIN, direction(0), K_MAIN,
                    direction(np.radians(degrees)), SPLIT)
    keep, turn = np.trace(found).real / 2, abs(found[1, 0])
    omega = np.degrees(2 * np.arctan2(turn, keep))
    print(f"{degrees:4d}  {summed(found):.5f}  {keep**2:.5f}  "
          f"{turn**2:.5f}  {omega:.2f}")
print(f"c-only factor at 0 deg = {forward_c_only:.5f} (true {forward_true:.5f})")
print(f"opposite-spin weight, k along spin axis = {b_k**2:.5f}")
print(f"opposite-spin weight, k across spin axis = {b_k**2 / 2:.5f}")
print(f"opposite-spin weight, directional mean = {mean_mix:.5f}")
print(f"mean overlap factor = {mean_g:.5f}")
print(f"mean cosine of scattering angle = {1 - mom_rate / mean_g:.5f}")
print(f"momentum rate = {mom_rate:.5f} Gamma0")
print(f"initial spin rate = {spin_rate:.6f} Gamma0")
print(f"slowest spin mode = {slow_rate:.6f} Gamma0")
print(f"relative shift of slowest mode = {slow_shift:.2e}")
print(f"spin rate / momentum rate = {spin_rate / mom_rate:.5f}")
print(f"momentum rate / spin rate = {mom_rate / spin_rate:.1f}")
print(f"eta = {eta:.4f}")
print(f"low-energy coefficient: law {law:.5f}, computed {law_found:.5f}")
print(f"low-energy law at this k = {law * (eps / GAP)**2:.5f}")
print(f"k doubled from {k_small:.4f} 1/bohr: flip probability x {spin_growth:.3f}")
print(f"k doubled, same start: admixture x {mix_growth:.3f}")
print(f"1D crystal, bump width 1 cell: error {err_smooth:.1e}")
print(f"1D crystal, bump width 0.1 cell: error {err_sharp:.2f}")
print("done: every assertion held")
```

It prints:

```
gap Eg = 0.010 Ha = 0.2721 eV
spin-orbit splitting = 0.030 Ha
Kane momentum P = 0.60 a.u.
wave number k = 0.0150 1/bohr
P k = 0.00900 Ha
E (without k^2/2) = 0.014367 Ha
eps = E - Eg = 0.004367 Ha = 0.1188 eV
k^2/2 = 0.000112 Ha
eps/Eg = 0.4367
s weight a^2 = 0.78411
Gamma8 weight h = 0.20513
Gamma7 weight l = 0.01076
p weight g = 0.21589
Kane b^2 = 0.03126, c^2 = 0.18462
spin-rotation amplitude f = 0.09181
largest overlap-matrix error = 1.4e-15
angle(deg)  G  spin-independent part  rotating part  spin turn(deg)
   0  1.00000  1.00000  0.00000  0.00
  60  0.80209  0.79577  0.00632  10.19
  90  0.62326  0.61483  0.00843  13.36
 120  0.46353  0.45721  0.00632  13.41
 180  0.32288  0.32288  0.00000  0.00
c-only factor at 0 deg = 0.93845 (true 1.00000)
opposite-spin weight, k along spin axis = 0.03126
opposite-spin weight, k across spin axis = 0.01563
opposite-spin weight, directional mean = 0.02084
mean overlap factor = 0.63599
mean cosine of scattering angle = 0.17745
momentum rate = 0.52314 Gamma0
initial spin rate = 0.007493 Gamma0
slowest spin mode = 0.007481 Gamma0
relative shift of slowest mode = 1.49e-03
spin rate / momentum rate = 0.01432
momentum rate / spin rate = 69.8
eta = 0.7500
low-energy coefficient: law 0.15432, computed 0.15426
low-energy law at this k = 0.02943
k doubled from 0.0003 1/bohr: flip probability x 15.930
k doubled, same start: admixture x 3.990
1D crystal, bump width 1 cell: error 1.2e-06
1D crystal, bump width 0.1 cell: error 0.35
done: every assertion held
```
